# Madelung potential of elongated supercells

A charged point defect in a periodic supercell interacts with its own images and with the neutralising background. This section derives that interaction for a cell with a square base, as a function of its elongation, and finds the shapes at which it vanishes.

## Premises and conventions

SI units are used, and all permittivities are relative.

1. The defect is a point charge $q$, repeated on the lattice $\mathbf R=(n_1L,\,n_2L,\,n_3H)$ with integer $n_i$. A uniform background of density $-q/(L^2H)$ makes each cell neutral.
2. The host is a homogeneous linear dielectric with principal permittivities $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon_\perp$ and $\varepsilon_{zz}=\varepsilon_\parallel$.
3. The periodic potential $\phi$ has zero average over the cell.
4. The potential $\phi_{\rm iso}$ of the isolated charge in the same dielectric vanishes at infinity.

The site potential is what the images and the background produce at the defect:

$$V=\lim_{\mathbf r\to0}\left[\phi(\mathbf r)-\phi_{\rm iso}(\mathbf r)\right].$$

Near the origin the point source cancels in the difference, which leaves a constant source. The difference is therefore smooth there, and the limit may be taken along any direction.

The electrostatic energy per cell is $\tfrac12\int\rho\,\phi\,d^3r$. The background contributes nothing to it, because the average of $\phi$ is zero. Spreading $q$ over a small ball, subtracting the self-energy of the isolated ball and then shrinking the ball gives

$$E_{\rm int}=\tfrac12\,qV .$$

If this interaction is the sole difference between the periodic and the isolated defect, the correction to be added to the supercell energy is $-E_{\rm int}$.

## Removing the anisotropy

The periodic potential obeys

$$\varepsilon_\perp(\partial_x^2+\partial_y^2)\phi+\varepsilon_\parallel\partial_z^2\phi=-\frac{q}{\varepsilon_0}\left[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1{L^2H}\right].$$

Introduce $z'=\gamma z$ with $\gamma=\sqrt{\varepsilon_\perp/\varepsilon_\parallel}$. Then $\varepsilon_\parallel\partial_z^2=\varepsilon_\perp\partial_{z'}^2$, and the left side becomes $\varepsilon_\perp\nabla'^2\phi$. On the right, $\delta(z-n_3H)=\gamma\,\delta(z'-n_3\gamma H)$ and $1/(L^2H)=\gamma/(L^2\,\gamma H)$, so both source terms acquire the factor $\gamma$. Since

$$\frac{\gamma}{\varepsilon_\perp}=\frac1{\sqrt{\varepsilon_\perp\varepsilon_\parallel}}\equiv\frac1{\bar\varepsilon},$$

the problem is that of an isotropic medium of permittivity $\bar\varepsilon$ with a cell $L\times L\times\gamma H$. The same substitution gives the isolated potential

$$\phi_{\rm iso}=\frac{q}{4\pi\varepsilon_0\bar\varepsilon\,\sqrt{x^2+y^2+\gamma^2z^2}} .$$

Now measure lengths in units of $L$, with $\mathbf s=(x,y)/L$, $w=\gamma z/L$ and the effective aspect ratio

$$\lambda=\frac{H}{L}\sqrt{\frac{\varepsilon_\perp}{\varepsilon_\parallel}} .$$

Writing $\phi=\dfrac{q}{4\pi\varepsilon_0\bar\varepsilon L}\,u$ gives

$$\nabla^2u=-4\pi\left[\sum_{\mathbf n,n_3}\delta^2(\mathbf s-\mathbf n)\,\delta(w-n_3\lambda)-\frac1\lambda\right],$$

where $\mathbf n$ runs over pairs of integers. Consequently

$$V=\frac{q}{4\pi\varepsilon_0\bar\varepsilon L}\,f(\lambda),\qquad f(\lambda)=\lim_{w\to0^+}\left[u(\mathbf 0,w)-\frac1w\right].$$

The limit is taken along the $z$ axis, which makes the sums below converge absolutely.

## Splitting the lattice into planes

Expand $u$ in the plane as $u=\sum_{\mathbf k}u_{\mathbf k}(w)\,e^{2\pi i\mathbf k\cdot\mathbf s}$, with $\mathbf k$ running over pairs of integers and $k=|\mathbf k|$. The in-plane array of delta functions equals $\sum_{\mathbf k}e^{2\pi i\mathbf k\cdot\mathbf s}$, so each component has its own equation in $w$.

**Component $\mathbf k=0$.** This is a stack of uniformly charged sheets in the background:

$$u_0''=-4\pi\left[\sum_{n}\delta(w-n\lambda)-\frac1\lambda\right].$$

For $0\le w\le\lambda$ the solution is

$$u_0(w)=2\pi\left(\frac{w^2}{\lambda}-w+\frac\lambda6\right).$$

Its second derivative is $4\pi/\lambda$. Its slope is $-2\pi$ just above a sheet and $+2\pi$ just below the next one, which is the required jump of $-4\pi$. Its average is proportional to $\lambda/3-\lambda/2+\lambda/6=0$. At a sheet,

$$u_0(0)=\frac{\pi\lambda}{3}.$$

**Components $\mathbf k\neq0$.** Here $u_{\mathbf k}''-4\pi^2k^2u_{\mathbf k}=-4\pi\sum_n\delta(w-n\lambda)$. One sheet at $w=0$ gives $e^{-2\pi k|w|}/k$, whose slope jumps by $-4\pi$. Adding all sheets gives the periodic solution. It is unique, since no nonzero combination of $e^{\pm2\pi kw}$ is periodic. Summing the geometric series for the sheets above and below, for $0\le w<\lambda$,

$$u_{\mathbf k}(w)=\frac1k\left[e^{-2\pi kw}+\frac{2\cosh(2\pi kw)}{e^{2\pi k\lambda}-1}\right].$$

The first term comes from the plane that contains the defect, the second from all other planes. Letting $w\to0^+$,

$$f(\lambda)=A+\frac{\pi\lambda}3+S(\lambda),$$

$$A=\lim_{w\to0^+}\left[\sum_{\mathbf k\ne0}\frac{e^{-2\pi kw}}k-\frac1w\right],\qquad S(\lambda)=\sum_{\mathbf k\neq0}\frac{2}{k\,(e^{2\pi k\lambda}-1)} .$$

## The constant of the square lattice

To evaluate $A$, use the integral

$$\frac{e^{-2\pi kw}}k=\int_0^\infty\frac{dt}{\sqrt t}\,e^{-\pi k^2t-\pi w^2/t}$$

and split it at $t=1$. For $t<1$, apply the Poisson summation formula

$$\sum_{\mathbf k}e^{-\pi k^2t}=\frac1t\sum_{\mathbf n}e^{-\pi n^2/t},$$

with $n=|\mathbf n|$, and subtract the term $\mathbf k=0$. This gives

$$\sum_{\mathbf k\neq0}\frac{e^{-2\pi kw}}k=\sum_{\mathbf k\ne0}\int_1^\infty\frac{dt}{\sqrt t}e^{-\pi k^2t-\pi w^2/t}+\int_0^1\frac{dt}{\sqrt t}\,e^{-\pi w^2/t}\left[\frac1t\sum_{\mathbf n}e^{-\pi n^2/t}-1\right].$$

The limit $w\to0^+$ is taken in four parts.

- In the first sum, $\int_1^\infty t^{-1/2}e^{-\pi k^2t}dt=\operatorname{erfc}(\sqrt\pi\,k)/k$.
- In the terms $\mathbf n\ne0$, the substitution $t\to1/t$ produces the same integral, hence $\operatorname{erfc}(\sqrt\pi\,n)/n$.
- The term $-1$ gives $-\int_0^1t^{-1/2}dt=-2$.
- The term $\mathbf n=0$ gives $\int_0^1t^{-3/2}e^{-\pi w^2/t}dt=\operatorname{erfc}(\sqrt\pi\,w)/w$. Together with $-1/w$ this is $-\operatorname{erf}(\sqrt\pi\,w)/w$, which tends to $-2$.

In the first three parts the integrands at $w>0$ are bounded in magnitude by their values at $w=0$. Those values have a convergent sum and integral, so the limit may be taken inside by dominated convergence. Therefore

$$A=-4+2\sum_{\mathbf k\neq0}\frac{\operatorname{erfc}(\sqrt\pi\,k)}{k},$$

which evaluates to $A=$ −3.90026.

## The result and its sign

In the original variables the site potential is

$$V=\frac{q}{4\pi\varepsilon_0\sqrt{\varepsilon_\perp\varepsilon_\parallel}}\left[\frac{A}{L}+\frac{\pi H}{3L^2}\sqrt{\frac{\varepsilon_\perp}{\varepsilon_\parallel}}+\frac{S(\lambda)}L\right].$$

The four shortest vectors have $k=1$. In the product $e^{2\pi\lambda}S(\lambda)$ their terms tend to a sum of $8$ as $\lambda\to\infty$, while every other term decreases to zero. The sum converges at $\lambda=1$, so the limit may be taken term by term, and

$$S(\lambda)=8e^{-2\pi\lambda}\,[1+o(1)],\qquad\lambda\to\infty .$$

For an isotropic host, $\bar\varepsilon=\varepsilon$ and $\lambda=H/L$. In the cube, $f(1)=$ −2.8373, so $V$ and $q$ have opposite signs.

The zeros of $f$ can be counted. Since $1/(e^t-1)=\sum_{j\ge1}e^{-jt}$ is a sum of convex functions for $t>0$, $S$ is convex, and so is $f$. As $\lambda\to\infty$ the linear term drives $f$ to $+\infty$. As $\lambda\to0$ every term of $S$ is positive and diverges, so again $f\to+\infty$. With $f(1)<0$, convexity leaves exactly two zeros, one on each side of $\lambda=1$. The zero for flattened cells is at $\lambda=$ 0.240.

For elongated cells, dropping $S$ gives

$$\lambda_0=-\frac{3A}{\pi},$$

or $\lambda_0=$ 3.7245. At this point $8e^{-2\pi\lambda_0}$ is 5.5 × 10⁻¹⁰, to be compared with $|A|$. Between the two zeros the image interaction $E_{\rm int}$ is negative; outside them it is positive.

The elongated shape with vanishing point-charge correction is thus

$$\boxed{\frac HL=\lambda_0\sqrt{\frac{\varepsilon_\parallel}{\varepsilon_\perp}}}$$

Because $V$ depends on size through the prefactor $1/L$ alone once $\lambda$ is fixed, this shape serves for every cell size. With $S$ dropped, the interaction energy at fixed $L$ grows linearly with slope

$$\frac{\partial E_{\rm int}}{\partial H}=\frac{q^2}{24\,\varepsilon_0\varepsilon_\parallel L^2},$$

where $\gamma/\bar\varepsilon=1/\varepsilon_\parallel$ was used.

## Illustration: a charged defect in tetragonal PbTiO₃

Consider a defect of charge $+$2$e$ in a supercell of 3 × 3 × $M$ unit cells, with the tetragonal axis along $z$. The lattice constants are $a=$ 3.904 Å and $c=$ 4.152 Å at 300 K (compiled values, Wikipedia). The ions are held fixed, so the high-frequency dielectric constant is used, with mean 6.25 (compiled value, Jiangang He 2017).

The mean is read as one third of the trace of the tensor. The ratio $\varepsilon_\perp/\varepsilon_\parallel=$ 1.1 is an assumed parameter, so the energies below belong to this model. They follow from

$$\varepsilon_\parallel=\frac{3\varepsilon_{\rm mean}}{2(\varepsilon_\perp/\varepsilon_\parallel)+1},$$

which gives $\varepsilon_\parallel=$ 5.86, $\varepsilon_\perp=$ 6.45 and $\bar\varepsilon=$ 6.15.

The base length is $L=$ 11.71 Å and the height is $H=Mc$. The correction vanishes at

$$M_0=\lambda_0\,\frac{L}{c}\sqrt{\frac{\varepsilon_\parallel}{\varepsilon_\perp}},$$

that is, at $M_0=$ 10.02. An isotropic dielectric would give 10.51 instead. For whole numbers of cells, $E_{\rm int}=q^2f(\lambda)/(8\pi\varepsilon_0\bar\varepsilon L)$ takes these values:

| $M$ | $\lambda$ | $E_{\rm int}$ (meV) |
|---|---|---|
| 3 | 1.12 | −1090 |
| 9 | 3.35 | −158 |
| 10 | 3.72 | −2.67 |
| 11 | 4.09 | 153 |

The sign changes between $M=10$ and $M=11$. Near the zero each added layer of unit cells raises $E_{\rm int}$ by $q^2c/(24\varepsilon_0\varepsilon_\parallel L^2)=$ 156 meV, in agreement with the table.

For a comparison at equal volume, take the cell with $\lambda=1$ and the volume of the cell with $M=10$. Its base length is $L\lambda_{10}^{1/3}$, where $\lambda_{10}$ is the table entry for $M=10$, and its interaction energy is −733 meV. In this model the elongated cell with $M=10$ reduces the magnitude of the point-charge correction to less than one hundredth of that value.